\section*{Effective Diffusion of Small pH Disturbances in Fast Mobile Buffers, part 2}

A small pH disturbance in a dilute aqueous solution at one temperature spreads through its proton carriers: free $\mathrm{H^+}$, free $\mathrm{OH^-}$ and buffer pairs. The question is how the diffusion law changes when its assumptions fail, and how a sensor film responds.

Concentrations $h=[\mathrm{H^+}]$ and $w=[\mathrm{OH^-}]$ are in mol/L (M). Pair $i$ has acid form $\mathrm{HA}_i$ and base form $\mathrm{A}_i$, total $C_i$ and acid constant $K_i$. With $\theta_i=h/(h+K_i)$, their equilibrium concentrations are $a_i=C_i\theta_i$ and $q_i=C_i(1-\theta_i)$. Index $j$ runs over all carriers, with diffusivities $D_j$. Fast exchange means that $hq_i=K_ia_i$ and $hw=K_w$ hold at each point and time. Also assumed:

(b) The two forms of a pair have the same diffusivity $D_i$. A carrier fixed to a solid or a gel has $D_i=0$.

(c) Each total $C_i$ is uniform at the start. At a boundary, each mobile pair either has no flux or meets a bath with the same $C_i$.

(d) There is no flow, and electromigration is neglected.

The net rates $R_i$ of $\mathrm{H^+}+\mathrm{A}_i\to\mathrm{HA}_i$ and $R_w$ of $\mathrm{H^+}+\mathrm{OH^-}\to\mathrm{H_2O}$ cancel in the balance of the proton excess $T=h-w+\sum_ia_i$. The capacities are $\beta_j=\ln(10)\,b_j$, with $b_H=h$, $b_{OH}=w$ and $b_i=C_i\theta_i(1-\theta_i)$. Put $\beta=\sum_j\beta_j$, $\sigma=\sum_j\beta_jD_j$ and $B=\sum_jb_j$. Under these assumptions a small pH change $p_1=\delta p$, or $u=\delta\ln h=-\ln(10)\,\delta p$, diffuses with $D_{\mathrm{eff}}=\sum_jb_jD_j/B$.

The illustrative hydrogel film has thickness $L=100\ \mu$m, is sealed at $x=0$ and meets a bath of pH 7 at $x=L$. It contains 10 mM phosphate ($\mathrm{p}K_a=6.8$, $\theta=0.3869$), 5 mM fixed indicator groups ($\mathrm{p}K_a=7.2$, capacity 2.731 mM per pH unit) and 100 mM NaCl. The diffusivities of $\mathrm{H^+}$, $\mathrm{OH^-}$ and phosphate are 9300, 5300 and 860 $\mu$m$^2$/s, and $K_w=10^{-14}$ M$^2$. Hence $D_{\mathrm{eff}}=573.7\ \mu$m$^2$/s. The slowest mode, $\cos(kx)$ with $k=\pi/(2L)$, falls to $e^{-1}$ in the time
\begin{equation}
\tau=\frac{1}{k^2D_{\mathrm{eff}}}=\frac{4L^2}{\pi^2D_{\mathrm{eff}}}
=\frac{4\times10^4}{9.870\times573.7}\ \mathrm{s}=7.06\ \mathrm{s}.
\label{eq:tau}
\end{equation}

\subsection{Proposition 1: finite reaction rate}

Let the net association rates be
\begin{equation}
R_i=k_i(hq_i-K_ia_i),\qquad R_w=k_w(hw-K_w),
\end{equation}
and let (b), (c) and (d) hold. The slow pH mode of wave number $k$ then decays at the rate
\begin{equation}
\lambda=k^2D_{\mathrm{eff}}\,(1-k^2\ell^2)+O(k^6),\qquad
\ell^2=\frac{1}{BD_{\mathrm{eff}}}\sum_{j\neq H}\frac{b_j^2(D_j-D_{\mathrm{eff}})^2}{g_j},
\label{eq:ell}
\end{equation}
where $g_i=k_ihq_i$ and $g_{OH}=k_wK_w$ are the equilibrium exchange rates per volume.

\textit{Proof.} Without local equilibrium each carrier has its own disturbance $\mu_j$, defined by
\begin{equation}
\delta h=b_H\mu_H,\qquad \delta w=-b_{OH}\mu_{OH},\qquad
\delta a_i=-\delta q_i=b_i\mu_i .
\end{equation}
At equilibrium all $\mu_j$ equal $u$. Linearizing $R_i$,
\begin{equation}
\delta R_i=k_i\big[q_i\,\delta h+h\,\delta q_i-K_i\,\delta a_i\big]
=k_i\big[hq_i\mu_H-(h+K_i)b_i\mu_i\big].
\end{equation}
Because $(h+K_i)\theta_i=h$, one has $(h+K_i)b_i=hC_i(1-\theta_i)=hq_i$. Thus $\delta R_i=g_i(\mu_H-\mu_i)$. Likewise
\begin{equation}
\delta R_w=k_w(w\,\delta h+h\,\delta w)=k_whw(\mu_H-\mu_{OH})=g_{OH}(\mu_H-\mu_{OH}).
\end{equation}

For a mode $\cos(kx)\,e^{-\lambda t}$ the balance of each carrier other than $\mathrm{H^+}$ reads
\begin{equation}
-\lambda b_j\mu_j=-k^2D_jb_j\mu_j+g_j(\mu_H-\mu_j),\qquad j\neq H .
\label{eq:carrier}
\end{equation}
For hydroxide this follows after multiplying its balance by $-1$. The balance of $T$ contains no reaction:
\begin{equation}
\lambda\sum_jb_j\mu_j=k^2\sum_jD_jb_j\mu_j .
\label{eq:Tmode}
\end{equation}
Normalize $\mu_H=1$ and expand $\lambda=k^2\lambda_1+k^4\lambda_2+\dots$ and $\mu_j=1+k^2\nu_j+\dots$, with $\nu_H=0$. The leading term of $\mu_j$ is one because \eqref{eq:carrier} at $k=0$ gives $\mu_j=\mu_H$. At order $k^2$, \eqref{eq:Tmode} gives $\lambda_1B=\sum_jD_jb_j$, so $\lambda_1=D_{\mathrm{eff}}$. At the same order \eqref{eq:carrier} gives
\begin{equation}
\nu_j=-\frac{b_j(D_j-D_{\mathrm{eff}})}{g_j},\qquad j\neq H.
\end{equation}
At order $k^4$, \eqref{eq:Tmode} reads
\begin{equation}
\lambda_2B+D_{\mathrm{eff}}\sum_jb_j\nu_j=\sum_jD_jb_j\nu_j .
\end{equation}
Therefore
\begin{equation}
\lambda_2=\frac1B\sum_jb_j(D_j-D_{\mathrm{eff}})\nu_j
=-\frac1B\sum_{j\neq H}\frac{b_j^2(D_j-D_{\mathrm{eff}})^2}{g_j},
\end{equation}
which equals $-D_{\mathrm{eff}}\ell^2$. $\square$

Carriers of different diffusivity drift out of step, and reaction has to bring them back. The length $\ell$ measures the cost. By \eqref{eq:carrier}, $\mu_j=1/[1+b_j(k^2D_j-\lambda)/g_j]$, so the expansion needs two ratios to be small for every carrier other than $\mathrm{H^+}$: $k^2b_j|D_j-D_{\mathrm{eff}}|/g_j$, which also makes $k\ell\ll1$, and $k^4\ell^2D_{\mathrm{eff}}b_j/g_j$. The second matters for a very slowly exchanging carrier with $D_j$ close to $D_{\mathrm{eff}}$, which has a small first ratio and can still spoil the $k^4$ term. A small $k\ell$ alone is not enough, since a trace carrier with slow exchange adds little to $\ell$ but can have a slow mode of its own. With rough rate constants of $10^{10}$ L/(mol\,s) for the buffers and $10^{11}$ L/(mol\,s) for water, the film has $\ell$ of about $0.4\ \mu$m and $k^2\ell^2$ of about $4\times10^{-5}$. The largest of the ratios just named is about $10^{-4}$, so the finite rate is negligible there. The rate laws above keep only exchange through free $\mathrm{H^+}$. Real buffers also transfer protons directly between pairs and from $\mathrm{HA}_i$ to $\mathrm{OH^-}$, which shortens $\ell$: with $10^{10}$ L/(mol\,s) for the hydroxide path and $10^7$ to $10^9$ L/(mol\,s) for transfer from phosphate to indicator, $\ell$ falls to between 0.05 and 0.006 $\mu$m.

The proposition was tested with the slowest eigenvalue of the linearized mass-action equations with diffusion, at small $k$. For the film's mixture set to pH 4, 7 and 10, the capacity-weighted means are 7932.66, 573.71 and 4688.40 $\mu$m$^2$/s. The eigenvalues divided by $k^2$ are 7932.57, 573.71 and 4688.39 $\mu$m$^2$/s. The difference of this ratio at two wave numbers reproduced $\ell^2$ within the required 1\,\%. The values at pH 4 and 10 test the formula but do not describe real phosphate, whose other two dissociation steps, with $\mathrm{p}K_a$ near 2 and 12, then contribute to the capacity.

Dissolved carbon dioxide illustrates a slow carrier. Its uncatalysed hydration near neutral pH takes roughly ten seconds or more, so its full equilibrium capacity must not be inserted in $D_{\mathrm{eff}}$ for a film that relaxes in a few seconds.

\subsection{Proposition 2: unequal diffusivities within a pair}

Let the acid and base forms have diffusivities $D_i^a$ and $D_i^b$, with $\Delta_i=D_i^a-D_i^b$, and let $c_i=\delta C_i$. With fast exchange and no migration,
\begin{align}
B\,\partial_tu&=\nabla^2\Big[\sum_jb_jD_j^*\,u
+\sum_i\theta_i(1-\theta_i)\Delta_i\,c_i\Big],\label{eq:cu}\\
\partial_tc_i&=\nabla^2\Big[\Delta_ib_i\,u
+\big(\theta_iD_i^a+(1-\theta_i)D_i^b\big)c_i\Big],\label{eq:cc}
\end{align}
where $D_i^*=(1-\theta_i)D_i^a+\theta_iD_i^b$, while $D_H^*=D_H$ and $D_{OH}^*=D_{OH}$.

\textit{Proof.} Varying $a_i=C_i\theta_i$ and $q_i=C_i(1-\theta_i)$ gives
\begin{equation}
\delta a_i=b_iu+\theta_ic_i,\qquad \delta q_i=-b_iu+(1-\theta_i)c_i .
\label{eq:vary}
\end{equation}
Inserting these in $\partial_tc_i=\nabla^2(D_i^a\delta a_i+D_i^b\delta q_i)$ gives \eqref{eq:cc}. The balance of $T$ is
\begin{equation}
B\,\partial_tu+\sum_i\theta_i\partial_tc_i=\nabla^2\Big[\Big(hD_H+wD_{OH}
+\sum_ib_iD_i^a\Big)u+\sum_i\theta_iD_i^ac_i\Big].
\end{equation}
Subtract $\theta_i$ times \eqref{eq:cc} for each $i$. The coefficient of $b_iu$ becomes $D_i^a-\theta_i\Delta_i=D_i^*$. The coefficient of $c_i$ becomes
\begin{equation}
\theta_i\big[D_i^a-\theta_iD_i^a-(1-\theta_i)D_i^b\big]=\theta_i(1-\theta_i)\Delta_i .\quad\square
\end{equation}

If the totals start uniform, $c_i=0$, a cosine disturbance begins to decay with a capacity-weighted mean in which each pair counts with $D_i^*$. The weights are crosswise: the fraction of base multiplies the diffusivity of the acid. Afterwards $c_i$ grows, and the decay is no longer a single exponential.

The limit of one dominant buffer shows how far this can go. When free $\mathrm{H^+}$ and $\mathrm{OH^-}$ are negligible in both storage and flux, $T=a$. Thus $a$ and $C=a+q$ are both conserved, and each form diffuses by itself. For an initial disturbance $u_0\cos kx$ with $c=0$, \eqref{eq:vary} gives the initial amplitudes $\delta a=bu_0$ and $\delta q=-bu_0$. Equilibrium requires $h=Ka/q$, so
\begin{align}
u&=\frac{\delta a}{a}-\frac{\delta q}{q}
=bu_0\Big[\frac{e^{-k^2D^at}}{C\theta}+\frac{e^{-k^2D^bt}}{C(1-\theta)}\Big]\cos kx\nonumber\\
&=u_0\Big[(1-\theta)e^{-k^2D^at}+\theta e^{-k^2D^bt}\Big]\cos kx .
\label{eq:two}
\end{align}
The initial slope reproduces $D^*$, but the late decay follows the slower form and not a mean. Fast exchange does not prevent this, because a net conversion of acid to base releases protons, and no other carrier is there to take them up. The reverse conversion likewise lacks a source of protons.

With rough values of 960 and 760 $\mu$m$^2$/s for $\mathrm{H_2PO_4^-}$ and $\mathrm{HPO_4^{2-}}$, the modes of phosphate without indicator come out at 960.3 and 760.2 $\mu$m$^2$/s. A test required them to lie within 2 $\mu$m$^2$/s of the separate diffusivities. In the film with indicator,
\begin{equation}
D^*_{\mathrm{phos}}=0.6131\times960+0.3869\times760=882.6\ \mu\mathrm{m^2/s},
\end{equation}
and the initial effective value is 588.8 $\mu$m$^2$/s, which is 2.6\,\% above the value for the common 860 $\mu$m$^2$/s. After 7.06 s the fraction left is 0.3613 instead of 0.3679.

\subsection{Proposition 3: the neglected electric field}

Return to one diffusivity per pair. Let $\varphi=F\psi/(RT_a)$ be the dimensionless potential, where $\psi$ is the electric potential and $T_a$ the absolute temperature. The Nernst--Planck flux of species $s$, with charge number $z_s$, is $J_s=-D_s(\nabla c_s+z_sc_s\nabla\varphi)$. About a uniform state,
\begin{equation}
B\,\partial_tu=BD_{\mathrm{eff}}\nabla^2(u+\varphi).
\label{eq:mig}
\end{equation}
If the disturbance is made by adding HCl, with buffer totals still uniform and no electric current, the initial apparent diffusivity is
\begin{equation}
D_{\mathrm{ini}}=D_{\mathrm{eff}}\Big[1+\frac{B(D_{Cl}-D_{\mathrm{eff}})}{S}\Big],
\qquad S=\sum_sz_s^2D_sc_s .
\label{eq:dini}
\end{equation}

\textit{Proof.} Let $z_i$ be the charge number of $\mathrm{HA}_i$, so that $\mathrm{A}_i$ has $z_i-1$. To first order the balances are
\begin{align}
B\,\partial_tu+\sum_i\theta_i\partial_tc_i&=\nabla^2\Big[BD_{\mathrm{eff}}u+\sum_iD_i\theta_ic_i\nonumber\\
&\qquad+\Big(hD_H+wD_{OH}+\sum_iD_iz_ia_i\Big)\varphi\Big],\\
\partial_tc_i&=D_i\nabla^2\big[c_i+\big(z_ia_i+(z_i-1)q_i\big)\varphi\big].
\end{align}
Hydroxide enters with a plus sign because both its charge and its share in $T$ are negative. Subtract $\theta_i$ times the second balance. The terms in $c_i$ cancel, and the factor of $D_i\varphi$ becomes
\begin{equation}
C_i\theta_i\big[z_i-z_i\theta_i-(z_i-1)(1-\theta_i)\big]=C_i\theta_i(1-\theta_i)=b_i .
\end{equation}
The charge $z_i$ has dropped out, which proves \eqref{eq:mig}.

With $c_i=0$, the disturbance $u$ changes the charge of the proton carriers by $hu+wu+\sum_i[z_i-(z_i-1)]b_iu=Bu$. Neutrality requires $\delta[\mathrm{Cl^-}]=Bu$. Zero current, $\sum_sz_sJ_s=0$, gives $S\nabla\varphi=-\nabla\sum_sz_sD_s\delta c_s$. The same count, now weighted with diffusivities, gives
\begin{equation}
\sum_sz_sD_s\delta c_s=BD_{\mathrm{eff}}u-D_{Cl}Bu .
\end{equation}
Up to an irrelevant constant, $\varphi=B(D_{Cl}-D_{\mathrm{eff}})u/S$. Insertion in \eqref{eq:mig} gives \eqref{eq:dini}. $\square$

Where $D_{Cl}>D_{\mathrm{eff}}$, as in the film, chloride diffuses faster than the proton excess and pulls it along. Where $D_{Cl}<D_{\mathrm{eff}}$, as in unbuffered strong acid, it holds the proton excess back. Abundant salt makes $S$ large and the field weak. In the film, with 2030 and 1330 $\mu$m$^2$/s for $\mathrm{Cl^-}$ and $\mathrm{Na^+}$, and with the 18 mM of counter-ions of phosphate and indicator taken as $\mathrm{Na^+}$ and included in $S$, the initial value is 581.4 $\mu$m$^2$/s at 100 mM NaCl, a rise of 1.3\,\%. At 1 mM NaCl it is 631.1 $\mu$m$^2$/s, a rise of 10\,\%. This value depends on the counter-ion (620 $\mu$m$^2$/s with $\mathrm{K^+}$, 1960 $\mu$m$^2$/s, as the cation), and it keeps the $\mathrm{p}K_a$ values and the phosphate content of the 100 mM case, although at 1 mM NaCl Donnan exclusion would lower the film phosphate by about 6\,\%. A linearized balance of all ions, with the field found from zero current, agreed with \eqref{eq:dini} at both salt levels to one part in $10^9$. With the field and unequal phosphate diffusivities together, at 100 mM NaCl, 0.3569 is left after 7.06 s, 3\,\% less than $e^{-1}$.

\subsection{Film and bath in practice}

A stirred bath leaves a stagnant layer of thickness $\delta$ at the film. Suppose that the layer contains the same mobile carriers as the film, so that $\sigma$ is equal in both, and that it stores little, so that its profile is linear. Continuity of the flux at $x=L$ then requires $-\sigma\partial_xp_1=\sigma p_1/\delta$. For $p_1\propto\cos(kx)$ this is $k\sin kL=\cos(kL)/\delta$. With $y=kL$,
\begin{equation}
y\tan y=\frac{L}{\delta}.
\end{equation}
For $\delta=20\ \mu$m the right side is 5 and the smallest root is $y=1.3138$. The decay time becomes $7.06\times(1.5708/1.3138)^2=10.1$ s. The lowest eigenvalue of a finite-volume model with 300 cells agreed with this root condition within the required 0.1\,\%.

The polymer also lengthens the diffusion paths. The Mackie--Meares estimate multiplies the diffusivities by $[(1-\phi)/(1+\phi)]^2$, where $\phi$ is the polymer volume fraction. For $\phi=0.10$ the factor is 0.669 and the decay time without a stagnant layer is 10.6 s. The two delays do not simply multiply, since obstruction lowers $\sigma$ in the film but not in the layer. The fixed indicator charge, $-1.93$ mM, shifts the film pH by $-0.0034$ through the Donnan equilibrium. This offset holds at pH 7 and 100 mM NaCl. It follows the indicator charge, from $-0.0006$ at bath pH 6 to $-0.0073$ at bath pH 8, so a small pH step in the film is about 0.5\,\% smaller than in the bath. The same equilibrium lowers the phosphate total in the film by 1.3\,\%, so assumption (c) is met only to that accuracy.

By \eqref{eq:tau} the decay time scales as $L^2$ when the film face is held at the bath pH, but for a thin film the stagnant layer becomes the main resistance. Of the neglected effects sized here for small disturbances, obstruction and the stagnant layer matter most: each lengthens the decay time by between 40 and 50\,\%. The field at 100 mM NaCl and the unequal phosphate diffusivities together lower the fraction left after 7.06 s by only 3\,\%.

The mobile buffer of the sample also sets the response. Reduce phosphate to 1 mM in film and bath, at the same pH and indicator content. Then $\beta=0.546+2.731=3.277$ mM per pH unit. Phosphate contributes 470 and free $\mathrm{H^+}$ and $\mathrm{OH^-}$ contribute 3.4 to $\sigma$, in mM\,$\mu$m$^2$/s per pH unit. This gives $D_{\mathrm{eff}}=144\ \mu$m$^2$/s and $\tau=28$ s, four times the time at 10 mM. Where fixed groups hold a notable part of the capacity, as here, a diffusion-limited response time should therefore be stated together with the buffer content of the sample. The values for 10 mM phosphate are collected in the numerical output below; those for 1 mM follow from the hand calculation just given.

\section*{Computed results}
\begin{verbatim}
pH 7.0; film thickness 100 um
phosphate 10 mM, pKa 6.8
fixed indicator 5 mM, pKa 7.2
NaCl 100 mM; Kw 1e-14 M^2
D of H+, OH-: 9300, 5300 um^2/s
D of phosphate (common), indicator: 860, 0 um^2/s
D of Na+, Cl-: 1330, 2030 um^2/s
capacity H+: 0.0002303 mM per pH unit
capacity OH-: 0.0002303 mM per pH unit
capacity phosphate: 5.462 mM per pH unit
capacity indicator: 2.731 mM per pH unit
total capacity: 8.193 mM per pH unit
sum beta_j D_j: 4700.5 mM um^2/s per pH
D_eff: 573.7 um^2/s = 5.737e-06 cm^2/s
slowest decay time of film: 7.06 s
flux share of free H+ and OH-: 0.072 %
D_eff without indicator: 860.5 um^2/s
decay time without indicator: 4.71 s
D_eff of unbuffered water: 7300 um^2/s
decay time of unbuffered water: 0.555 s
pH 4: mean 7932.66, kinetic mode 7932.57 um^2/s
pH 7: mean 573.71, kinetic mode 573.71 um^2/s
pH 10: mean 4688.40, kinetic mode 4688.39 um^2/s
rate constants: buffers 1e+10, water 1e+11 L/(mol s)
kinetic length l: 0.393 um
kinetic correction k^2 l^2 in film: 3.80e-05
1/e for comparison: 0.3679
left after decay time, start +0.001 pH: 0.3680
left after decay time, start +1 pH: 0.3208
left after decay time, start -1 pH: 0.2862
phosphate acid, base D: 960, 760 um^2/s
acid fraction theta of phosphate: 0.3869
crosswise mean D of phosphate: 882.6 um^2/s
unequal D: initial D 588.8 um^2/s, left 0.3613
phosphate alone, modes: 760.2, 960.3 um^2/s
migration, 100 mM NaCl: initial D 581.4 um^2/s, left 0.3639
migration, 1 mM NaCl: initial D 631.1 um^2/s, left 0.3464
unequal D and migration: initial D 594.6 um^2/s, left 0.3569
polymer fraction 0.10: D factor 0.669
decay time with obstruction: 10.55 s
stagnant layer 20 um: root x 1.3138
decay time with stagnant layer: 10.10 s
fixed charge: -1.93 mM
Donnan shift of film pH: -0.0034
\end{verbatim}
